# Gauss-Laguerre quadrature for thermionic conductance, thermopower and Lorenz ratio

A quadrature for thermionic transport can give the correct conductance and thermopower and still halve the Lorenz ratio. One Gauss-Laguerre node does this for a planar barrier with unit transmission: it places all electrons at one normal energy and so loses the spread of that energy, which carries half of the electronic heat conductance at zero current. Two nodes restore it. In the classical model below they reproduce all three coefficients exactly.

## Model and conventions

A planar barrier separates two electron reservoirs. Its top lies at energy $\phi$ above the chemical potential $\mu$. Electrons have an isotropic parabolic mass $m$, and their momentum parallel to the plane is conserved. Let $\epsilon_n$ be the normal kinetic energy measured from the barrier top and $\epsilon_t$ the transverse energy. The total energy is

$$E=\mu+\phi+\epsilon_n+\epsilon_t .$$

The transmission $t$ depends on $\epsilon_n$ alone and vanishes for $\epsilon_n<0$. The elementary charge $e$ is positive.

The particle flux sent by one reservoir, with spin included, is

$$J=\frac{2}{(2\pi)^3}\int_{k_n>0}d^3k\,\frac{\hbar k_n}{m}\,t\,f(E),$$

where $f$ is the occupation. Since $\epsilon_n=\hbar^2k_n^2/2m$, we have $(\hbar k_n/m)\,dk_n=d\epsilon_n/\hbar$. In the plane, $d^2k_t=2\pi k_t\,dk_t=(2\pi m/\hbar^2)\,d\epsilon_t$. The prefactor is therefore $\frac{2}{8\pi^3}\frac{2\pi m}{\hbar^3}$, and

$$J=\frac{m}{2\pi^2\hbar^3}\int_0^\infty d\epsilon_n\int_0^\infty d\epsilon_t\;t\,f .$$

The energy flux has an additional factor $E$.

## Linear response

Raise the chemical potential and temperature of one reservoir by $\delta\mu$ and $\delta T$. From $f=f[(E-\mu)/kT]$ at fixed $E$,

$$\frac{\partial f}{\partial\mu}=-\frac{\partial f}{\partial E},\qquad
\frac{\partial f}{\partial T}=\frac{E-\mu}{T}\left(-\frac{\partial f}{\partial E}\right).$$

Define

$$L_n=\frac{m}{2\pi^2\hbar^3}\int\!\!\int d\epsilon_n\,d\epsilon_t\;t\left(-\frac{\partial f}{\partial E}\right)(E-\mu)^n .$$

The net particle current and the net heat current (energy minus $\mu$ per particle) are then

$$I_N=L_0\,\delta\mu+L_1\frac{\delta T}{T},\qquad I_Q=L_1\,\delta\mu+L_2\frac{\delta T}{T}.$$

The bias may also change the barrier and hence $t$. That change multiplies the difference of the two occupations, which is already of first order, so it enters at second order.

The voltage obeys $\delta\mu=-e\,\delta V$ and the charge current is $-eI_N$. At $\delta T=0$ this gives $-eI_N=e^2L_0\,\delta V$, so the conductance per area is $G=e^2L_0$. At $I_N=0$, $\delta\mu=-L_1\delta T/(TL_0)$. With the convention $S=-\delta V/\delta T$,

$$S=-\frac{L_1}{eTL_0}.$$

Inserting the same $\delta\mu$ into $I_Q$ gives the electronic heat conductance per area,

$$\kappa=\frac1T\left(L_2-\frac{L_1^2}{L_0}\right).$$

## Reduction to one dimension

For $b=\phi/kT\gg1$, Boltzmann occupation gives $-\partial f/\partial E=e^{-(E-\mu)/kT}/kT$. Set $\epsilon_n=kTx$ and $\epsilon_t=kTy$. The area element supplies $(kT)^2$, the derivative supplies $1/kT$, and

$$L_n=\frac{mkT}{2\pi^2\hbar^3}e^{-b}(kT)^n\int_0^\infty\!dx\int_0^\infty\!dy\,e^{-x-y}\,t(x)\,(b+x+y)^n .$$

Let

$$g=\int_0^\infty e^{-x}t(x)\,dx,$$

and let $\langle\cdot\rangle$ be the average over $x$ with weight $e^{-x}t(x)/g$. The variable $y$ is independent of $x$ and has weight $e^{-y}$, so its mean is $1$, its second moment is $2$ and its variance is $2-1=1$. With $u=b+x+y$,

$$\langle u\rangle=b+1+\langle x\rangle,\qquad \operatorname{Var}u=1+\operatorname{Var}x .$$

Since $L_1/L_0=kT\langle u\rangle$ and $L_2/L_0=(kT)^2\langle u^2\rangle$,

$$G=\frac{e^2mkT}{2\pi^2\hbar^3}e^{-b}g,\qquad
S=-\frac ke\,(b+1+\langle x\rangle),$$

$$L\equiv\frac{\kappa}{GT}=\frac{1}{e^2T^2}\left[\frac{L_2}{L_0}-\frac{L_1^2}{L_0^2}\right]=\left(\frac ke\right)^2(1+\operatorname{Var}x).$$

The thermopower measures the mean energy carried, and the Lorenz ratio measures its variance. The isolated $1$ in each formula comes from transverse motion.

For $t=1$, the integrals $\int_0^\infty e^{-x}x^n dx=n!$ give $g=1$, $\langle x\rangle=1$ and $\operatorname{Var}x=1$. Hence $S=-(k/e)(b+2)$ and $L=2(k/e)^2$. A constant transmission $t=c$ multiplies $G$ by $c$ and leaves $S$ and $L$ unchanged.

## The rule and its exactness

Let $p_j$ be the polynomials orthonormal under $e^{-x}$, with positive leading coefficients. They are the Laguerre polynomials times $(-1)^j$, and the Laguerre recurrence becomes

$$x\,p_j=j\,p_{j-1}+(2j+1)\,p_j+(j+1)\,p_{j+1},\qquad p_0=1 .$$

Take the $n\times n$ symmetric matrix with diagonal $2j+1$, $j=0,\dots,n-1$, and off-diagonal elements $1,\dots,n-1$. Its eigenvectors obey this recurrence. The first component cannot vanish, because all later ones would then vanish too. Scaled to first component $1$, an eigenvector with eigenvalue $x_i$ has components $p_j(x_i)$, and the last row requires $p_n(x_i)=0$. Each eigenvalue thus fixes its eigenvector up to scale, so the $n$ eigenvalues are distinct.

Normalization gives the components $\sqrt{w_i}\,p_j(x_i)$ with

$$w_i=\frac{1}{\sum_{j=0}^{n-1}p_j(x_i)^2},$$

the square of the first normalized component. The eigenvector matrix is orthogonal, so its rows are orthonormal too:

$$\sum_i w_i\,p_j(x_i)\,p_l(x_i)=\delta_{jl}.$$

With $l=0$ this shows that the rule integrates every polynomial of degree at most $n-1$ exactly. A polynomial of degree at most $2n-1$ can be divided as $P=q\,p_n+r$, with $q$ and $r$ of degree at most $n-1$. The integral of $q\,p_n$ vanishes by orthogonality, and its sum vanishes because $p_n(x_i)=0$. The remainder $r$ is integrated exactly, and so is $P$.

For $n=2$ the matrix is $\begin{pmatrix}1&1\\1&3\end{pmatrix}$, and its eigenvalues satisfy $x^2-4x+2=0$. With $p_1=x-1$,

$$x_{1,2}=2\mp\sqrt2,\qquad
w_{1,2}=\frac{1}{1+(1\mp\sqrt2)^2}=\frac{1}{4\mp2\sqrt2}=\frac{2\pm\sqrt2}{4}.$$

The rule is exact through degree three, while $t=1$ needs degree two. More generally, a polynomial $t$ of degree $d$ is covered when $2n-1\ge d+2$.

The numerical contributions show how the rule works. The nodes are $0.5858$ and $3.4142$, with weights $0.8536$ and $0.1464$. Each contributes $0.5$ to the mean. Their contributions to the variance are $0.1464$ and $0.8536$, so the lightly weighted hot node supplies most of the spread. The single node of the $n=1$ rule is $x=1$, with zero variance, which leaves $L=(k/e)^2$ from transverse motion.

Exactness ends at degree four. The polynomial $(x^2-4x+2)^2=4p_2^2$ vanishes at both nodes, but its weighted integral is $4$. Accordingly, two nodes give $20$ for the fourth moment instead of $4!=24$.

## Pseudocode, cost and stability

```
input: T, phi, m, t(x), n
b = phi / (k T)
A = symmetric n by n matrix:
    A[j,j] = 2j+1;  A[j-1,j] = A[j,j-1] = j
x, V = eigenvalues, normalized eigenvectors of A
w[i] = V[0,i]^2
p[i] = w[i] * t(x[i])
g    = sum(p)
if g == 0: stop, averages are undefined
mean = sum(p*x) / g
var  = sum(p*(x-mean)^2) / g
G = e^2 m k T exp(-b) g / (2 pi^2 hbar^3)
S = -(k/e) * (b + 1 + mean)
L = (k/e)^2 * (1 + var)
return G, S, L, kappa = L*G*T
```

A dense eigenvalue solution costs of order $n^3$ operations, once for each $n$. The nodes depend on neither temperature nor barrier height and can be stored. Each further case costs $n$ transmission values and sums of length $n$. If $t$ is given as a function of energy, it must be evaluated at $\epsilon_n=kTx_i$, which moves with temperature.

The variance should be formed about the mean. For $b=17.41$ and $t=1$, the direct expression $\langle u^2\rangle-\langle u\rangle^2$ subtracts about $376.6$ from $378.6$ to obtain $2$, which amplifies a relative error in $\langle u^2\rangle$ about 190 times. The central sum has nonnegative terms and does not contain $b$.

## Energy-dependent transmission

For the smooth model $t=1-\tfrac12e^{-x}$,

$$\int_0^\infty e^{-x}x^n t\,dx=n!\left(1-2^{-(n+2)}\right).$$

The first three moments are $3/4$, $7/8$ and $15/8$. Therefore $g=3/4$, $\langle x\rangle=7/6$ and $\operatorname{Var}x=5/2-49/36=41/36$. In this model, suppressing slow electrons raises both the mean energy and its spread; a sharp cut-off would raise only the mean. The relative error in $G$ is $1.3\times10^{-2}$ with two nodes, $2.3\times10^{-4}$ with four and $4.9\times10^{-8}$ with eight.

An abrupt potential step with equal masses behaves differently. If the band edge drops by $vkT$ at the step, matching plane waves gives

$$t(x)=\frac{4\sqrt{x(x+v)}}{(\sqrt x+\sqrt{x+v})^2}\simeq4\sqrt{x/v}\quad(x\ll v).$$

For a drop of $0.50$ eV at 300 K, the relative errors in $G$ are $6.2\%$, $2.2\%$, $0.80\%$ and $0.16\%$ for $2$, $4$, $8$ and $24$ nodes. The last three fall roughly as $n^{-3/2}$. The square root at threshold is the cause: with $x=q^2$ the integral becomes

$$g=\int_0^\infty 2q\,e^{-q^2}\,t(q^2)\,dq,$$

where $t(q^2)$ is smooth on $q\ge0$. Thirty-two Gauss-Legendre points on $0\le q\le7$ then reach rounding accuracy. The converged values are $g=0.513$, $\langle x\rangle=1.302$ and $\operatorname{Var}x=1.230$.

If $t$ is zero up to some $x_c>0$ and then jumps, the origin should be moved to the jump: replace $b$ by $b+x_c$ and measure $x$ from there. A resonance narrower than the node spacing can be missed altogether, so agreement between two values of $n$ is not by itself sufficient there.

## Worked contact

Consider a metal contact on lightly doped n-InP at $T=300$ K, with rough typical parameters: $\phi=0.45$ eV at the actual barrier top, and $m$ equal to $0.08$ free-electron masses. With $kT=0.025852$ eV, $b=17.407$ and $e^{-b}=2.756\times10^{-8}$. The Richardson constant is

$$A^*=\frac{emk^2}{2\pi^2\hbar^3}=9.614\ \mathrm{A/(cm^2K^2)}.$$

For unit transmission,

$$G=\frac{A^*T e^{-b}}{k/e}=\frac{9.614\times300\times2.756\times10^{-8}}{8.617\times10^{-5}}=0.923\ \mathrm{S/cm^2},$$

$$S=-86.17\times19.407=-1672\ \mathrm{\mu V/K},$$

$$L=2(k/e)^2=1.485\times10^{-8}\ \mathrm{W/K^2}.$$

The electronic heat conductance is $LGT=4.11\times10^{-6}$ W/(cm²K). The mean energy carried, measured from $\mu$, is $\phi+2kT=0.502$ eV.

As an independent test, the original $k$-space fluxes were evaluated with Fermi occupation and differentiated numerically in $\mu$ and $T$. All three coefficients agreed with the two-node values to a relative $2\times10^{-5}$. The smooth transmission, with 24 nodes, passed the same test.

## Where the model fails

**Degeneracy.** With Fermi occupation and $t=1$, integrating $-\partial f/\partial E$ over transverse energy gives $f$ at $\epsilon_t=0$. Integrating that over normal energy gives $kT\ln(1+e^{-b})$ in place of $kTe^{-b}$. The relative reduction of $G$ is about $e^{-b}/2$, or $1.4\times10^{-8}$ here. Even at $b=4$ it is only $0.9\%$, and $L/(k/e)^2$ is $2.005$. For lower barriers the Boltzmann formulas must be replaced.

**Tunnelling and reflection.** The half-line rule cannot see electrons with $x<0$. A parabolic barrier top has $t=1/(1+e^{-sx})$ with $s=2\pi kT/\hbar\omega$, where $\omega$ is set by its curvature. Extending the integral to $-\infty$ and substituting $z=e^{-sx}$,

$$g=\frac1s\int_0^\infty\frac{z^{1/s-1}}{1+z}\,dz=\frac{\pi/s}{\sin(\pi/s)},\qquad s>1 .$$

For a donor density of $10^{15}$ cm⁻³ and relative permittivity $12.5$, both rough, the barrier field is $0.0087$ MV/cm and the image-force barrier has $\hbar\omega=0.0169$ eV. Here the band bending is counted from the lowered top; counting it from the barrier before lowering raises the field by about $1.9\%$ and $\hbar\omega$ by about $1.4\%$. The parabola raises $G$ by $1.8\%$, to $0.939$ S/cm², and $L$ also by $1.8\%$. This is a balance of larger terms: in the parabola, reflection above the top costs $6.4\%$ and tunnelling adds $8.2\%$.

These small figures do not carry over to the contact. The top lies only about 6 nm from the metal, while an electron with normal energy $kT$ has a wavelength of 27 nm in the semiconductor. The metal side therefore acts almost as an abrupt step, and neither the parabola nor a WKB estimate (which would give a tunnelling gain of $7.4\%$) is reliable there. Solving the one-dimensional wave equation for the image-force barrier, with equal masses and a flat metal band, gives $g\approx0.57$ and $L/(k/e)^2\approx2.23$ if the metal band bottom is 0.5 eV below the barrier top, and $g\approx0.26$ and $2.37$ if it is 5 eV below. In these models reflection lowers $G$ by a factor of about two to four. The factor also depends strongly on the electron mass in the metal, which need not equal that in the semiconductor. With the free-electron mass there, and neglecting the effect of parallel momentum on the metal side, $g$ rises to about $0.86$ and $0.60$ for the two band depths. These values continue the image potential until it meets the metal band bottom and use the permittivity $12.5$ for it. Cutting it off 0.2 nm from the metal changes the four values of $g$ to about $0.57$, $0.25$, $0.92$ and $0.61$; a permittivity of $9.6$ for the image force gives about $0.59$, $0.28$, $0.82$ and $0.60$, and lowers the two Lorenz values to $2.21$ and $2.34$. Including parallel momentum changes $g$ by less than $0.01$. None of these values is a prediction for a particular metal. Unit transmission is an idealization for this contact.

**Nonparabolicity.** Let $\hbar^2k^2/2m=\epsilon(1+\alpha\epsilon)$ for total kinetic energy $\epsilon=kTu$ above the top, where $u$ now excludes $b$, and let $a=\alpha kT$. At fixed energy the transverse states fill a disc of area $\pi k^2$, so for $t=1$ the weight is $e^{-u}u(1+au)$. The second moment now needs degree four, hence three nodes in $u$. With the two-band estimate $\alpha=(1-m/m_0)^2/E_g$, $m_0$ the free-electron mass and a rough gap $E_g=1.34$ eV, $G$ is multiplied by $1+2a=1.033$ and $L/(k/e)^2$ becomes $2.06$.

**Diffusion.** Electrons must also cross the depletion layer. Near the top, in a field $F$, their density grows as $n_{\rm top}e^{eFz/kT}$ with distance $z$ into the semiconductor. For mobility $\mu_e$, a particle flux $J$ needs a drop of chemical potential

$$\delta\mu=\frac{eJ}{\mu_e}\int_0^\infty\frac{dz}{n(z)}=\frac{J\,kT}{n_{\rm top}\,\mu_eF}.$$

Emission needs $JkT/(n_{\rm top}v_R)$, with $v_R=\sqrt{kT/2\pi m}$. Adding the drops multiplies $G$ by $1/(1+v_R/\mu_eF)$. For a rough mobility of $4500$ cm²/(Vs), the velocities are $0.95\times10^7$ and $3.9\times10^7$ cm/s, and the factor is $0.80$. This estimate assumes that electrons scatter within $kT/eF\approx30$ nm. The parameters do not satisfy this: with the mean thermal speed $\bar v=\sqrt{8kT/\pi m}$, the mobility implies a mean free path $\mu_em\bar v/e$ of about $80$ nm. The factor $0.80$ is therefore only a rough indication of the size of the effect. The corresponding changes of $S$ and $L$ were not computed.

**Finite temperature difference.** At fixed $\mu$, the one-sided flux varies as $T^2e^{-\phi/kT}$. Heating one side by 1 K gives a current $3\%$ above the linear value.

For a real InP contact, the barrier height and reflection at the metal side are both large uncertainties. The image force lowers the top by $0.010$ eV; if $0.45$ eV were the height before lowering, $G$ would be $1.47$ times larger. Even with a known transmission, a barrier known to about $0.01$ eV therefore fixes $G$ only to within roughly a factor of $1.5$, and $0.9$ S/cm² is an order-of-magnitude value. At unit transmission, diffusion is estimated to take about $20\%$ of $G$. Reflection lowers the emission velocity from $v_R$ to about $g\,v_R$, which reduces this loss to about $12\%$ for $g=0.57$ and $6\%$ for $g=0.26$. These three losses assume a constant field; including the rounded barrier top and the decrease of the field with depth raises them to about $23\%$, $15\%$ and $7\%$. All these diffusion estimates are used outside their range of validity. Hole emission is estimated at $3\times10^{-7}$ of the electron conductance. Heat is a different matter: with a rough bulk lattice conductivity of $0.7$ W/(cmK), and ignoring the thermal boundary resistance at the metal, the 600 nm depletion layer conducts $1.2\times10^4$ W/(cm²K), about $3\times10^9$ times the electronic value. The ratio $2(k/e)^2$ thus describes the electrons alone, at unit transmission, and cannot be read from the total heat flow through such a contact. The numerical output follows; it does not include the wave-equation values or the diffusion losses other than the factor $0.80$.

## Calculated quantities

```
Temperature: 300 K
Barrier top, rough InP contact: 0.45 eV
Mass ratio, rough: 0.08
Thermal energy kT: 0.025852 eV
Reduced barrier b: 17.40678
Boltzmann factor exp(-b): 2.75634e-08
Richardson constant: 9.6139 A/cm2K2
k/e: 86.1733 uV/K
Node 1: x=0.58578644, weight=0.85355339, w*x=0.500000, w*(x-1)^2=0.146447
Node 2: x=3.41421356, weight=0.14644661, w*x=0.500000, w*(x-1)^2=0.853553
Fourth moment, two nodes / exact: 20 / 24
Unit t, two nodes: G=0.92253 S/cm2, S=-1672.35 uV/K, L=1.48517e-8 W/K2
Unit t, one node: G=0.92253 S/cm2, S=-1672.35 uV/K, L=0.74258e-8 W/K2
Unit t, k-space fluxes: G=0.92253 S/cm2, S=-1672.35 uV/K, L=1.48517e-8 W/K2
Mean energy carried, phi+2kT: 0.50170 eV
Electronic heat conductance: 4.1103e-06 W/cm2K
Smooth t=1-exp(-x)/2, 24 nodes: G=0.69189 S/cm2, S=-1686.71 uV/K, L=1.58831e-8 W/K2
Smooth t, k-space fluxes: G=0.69189 S/cm2, S=-1686.71 uV/K, L=1.58831e-8 W/K2
n=2: relative G error smooth=1.34e-02, step=6.18e-02
n=4: relative G error smooth=2.29e-04, step=2.24e-02
n=8: relative G error smooth=4.91e-08, step=8.01e-03
n=24: relative G error smooth=4.44e-16, step=1.55e-03
Model step depth: 0.50 eV
Step: g=0.512763, mean x=1.302497, var x=1.230001
Step G error, x=q^2 and 32 Legendre nodes: 6.66e-16
Fermi at b=4: G/Boltzmann=0.99095, -eS/k=6.00909, L/(k/e)^2=2.00454
InP relative degeneracy error in G: 1.38e-08
Donor density, rough: 1.0e+15 cm^-3
Relative permittivity, rough: 12.5
Depletion width: 599.6 nm
Barrier field: 0.00868 MV/cm
Image-force lowering: 0.01000 eV
G factor if lowering were omitted: 0.6792
Barrier-top quantum hbar*omega: 0.01694 eV
Tunnelling gain in G, WKB: 7.37 %
Reflection loss in G, parabolic top: 6.43 %
Parabolic top, both effects: G=0.93924 S/cm2, S=-1669.24 uV/K, L=1.51233e-8 W/K2
Mobility, rough: 4500 cm2/Vs
Emission velocity: 9.511e+06 cm/s
Mobility times field: 3.906e+07 cm/s
G factor from diffusion: 0.8042
Band gap, rough: 1.34 eV
Nonparabolic band: G factor=1.03266, -eS/k=19.43840, L/(k/e)^2=2.06225
Hole mass ratio, rough: 0.6
Hole/electron G, emission estimate: 3.04e-07
Bipolar addition to L/(k/e)^2: 9.49e-04
Thermal current at 1 K / linear value: 1.02969
Lattice conductivity, rough: 0.7 W/cmK
Lattice heat conductance of depletion layer: 1.167e+04 W/cm2K
Lattice/electronic heat conductance: 2.84e+09
```
